# Inferring a Ferroic Film's Permittivity from Equivalent Oxide Thickness: verification in Python

```python
# Result under test: a film (thickness t_f) in series with silicon dioxide
# (thickness t_ox, relative permittivity eps_ox) whose total equivalent oxide
# thickness is EOT has the effective differential relative permittivity
#     eps_f = eps_ox * t_f / (EOT - t_ox).
# D: displacement (charge per area), E: field, P: film polarization.
# SI units inside; engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

eps0, q, hbar, m0 = const.epsilon_0, const.e, const.hbar, const.m_e
nm = 1e-9
eps_ox, t_f, t_ox, eot = 3.9, 2.0 * nm, 0.80 * nm, 0.65 * nm


def infer_eps(total_eot, oxide_thickness):
    return eps_ox * t_f / (total_eot - oxide_thickness)


eps_f = infer_eps(eot, t_ox)


# Poisson equation on a grid: EOT from the electrode charge at 1 V.
def poisson_eot(film_eps):
    h = 0.05 * nm
    cell_eps = np.r_[np.full(round(t_f / h), film_eps),
                     np.full(round(t_ox / h), eps_ox)]
    matrix = (np.diag(cell_eps[:-1] + cell_eps[1:])
              - np.diag(cell_eps[1:-1], 1) - np.diag(cell_eps[1:-1], -1))
    source = np.zeros(len(cell_eps) - 1)
    source[0] = cell_eps[0]
    potential = np.linalg.solve(matrix, source)
    charge = eps0 * cell_eps[0] * (1.0 - potential[0]) / h
    return eps0 * eps_ox / charge


eot_poisson = poisson_eot(eps_f)
assert abs(eot_poisson / eot - 1) < 1e-8
for positive_eps in (5.0, 25.0, 1000.0):
    assert poisson_eot(positive_eps) > t_ox
eot_ordinary = poisson_eot(25.0)

# Landau film E = a P + b P^3 from rough remanent polarization and coercive field.
P_rem, E_coer, eps_back = 0.15, 1.0e8, 20.0
a = -1.5 * np.sqrt(3) * E_coer / P_rem
b = -a / P_rem**2


def landau_field(P):
    return a * P + b * P**3


P_scan = np.linspace(0, P_rem, 20001)
assert abs(np.max(-landau_field(P_scan)) / E_coer - 1) < 1e-6


def film_field(P, V, oxide_thickness):
    ratio = eps_ox / oxide_thickness
    return (V * eps0 * ratio - P) / (eps0 * (eps_back + ratio * t_f))


def stack_charge(V):
    P = brentq(lambda p: landau_field(p) - film_field(p, V, t_ox),
               -0.1, 0.1, xtol=1e-15)
    return eps0 * eps_ox * (V - t_f * film_field(P, V, t_ox)) / t_ox


dV = 1e-3
C_landau = (stack_charge(dV) - stack_charge(-dV)) / (2 * dV)
eot_landau = eps0 * eps_ox / C_landau
eps_recovered = infer_eps(eot_landau, t_ox)
dP = 1e-5
eps_landau = eps_back + dP / (eps0 * landau_field(dP))
assert abs(eps_recovered / eps_landau - 1) < 1e-3


# Energy of the shorted stack: which polarization is the minimum?
def best_polarization(oxide_thickness):
    P = np.linspace(0, 0.2, 20001)
    Ef = film_field(P, 0.0, oxide_thickness)
    Eo = -Ef * t_f / oxide_thickness
    energy = (t_f * (a * P**2 / 2 + b * P**4 / 4)
              + eps0 * eps_back * Ef**2 * t_f / 2
              + eps0 * eps_ox * Eo**2 * oxide_thickness / 2)
    return P[np.argmin(energy)]


t_crit_landau = eps_ox * t_f / abs(eps_landau)
P_above = best_polarization(1.1 * t_crit_landau)
P_below = best_polarization(0.9 * t_crit_landau)
assert P_above == 0.0 and P_below > 0.01
t_crit = eps_ox * t_f / abs(eps_f)

# Sensitivity to the interlayer.
eps_thin = infer_eps(eot, t_ox - 0.05 * nm)
eps_thick = infer_eps(eot, t_ox + 0.05 * nm)
k_sign = eps_ox * t_ox / eot
k_ordinary = t_ox / (eot / eps_ox - t_f / 25.0)


def film_eps_for_interlayer(k):
    return t_f / (eot / eps_ox - t_ox / k)


assert film_eps_for_interlayer(0.99 * k_sign) < 0
assert film_eps_for_interlayer(1.01 * k_sign) > 0
assert abs(film_eps_for_interlayer(k_ordinary) - 25) < 1e-6

# Operating point with the linear effective permittivity.
N = 1e17
D = q * N
E_ox, E_f = D / (eps0 * eps_ox), D / (eps0 * eps_f)
V_ox, V_f = E_ox * t_ox, E_f * t_f
V_total = V_ox + V_f
C_total = eps0 * eps_ox / eot
assert abs(D / V_total / C_total - 1) < 1e-10

# Film nonlinearity at this charge.
P_op = brentq(lambda p: p + eps0 * eps_back * landau_field(p) - D, 0, 0.06)
eps_op = eps_back + 1 / (eps0 * (a + 3 * b * P_op**2))

# Silicon electron layer: lowest level above the surface band edge.
eps_si, m_normal, m_plane, valleys, T = 11.7, 0.916, 0.19, 2, 300.0


def lowest_level(density):
    h, points = 0.02 * nm, 750
    z = h * np.arange(1, points + 1)
    kinetic = hbar**2 / (2 * m_normal * m0 * h**2)
    rho = z**2 * np.exp(-z / (0.5 * nm))
    rho /= rho.sum() * h
    for _ in range(150):
        inside = np.cumsum(rho) * h - rho * h / 2
        force = q**2 * density / (eps0 * eps_si) * (1 - inside)
        energy = np.cumsum(force) * h - force * h / 2
        level, psi = eigh_tridiagonal(2 * kinetic + energy,
                                      np.full(points - 1, -kinetic),
                                      select='i', select_range=(0, 0))
        new_rho = psi[:, 0]**2 / (np.sum(psi[:, 0]**2) * h)
        rho = 0.7 * rho + 0.3 * new_rho
    return level[0], np.sum(z * rho) * h


E0, z_mean = lowest_level(N)
dE_dN = (lowest_level(1.05 * N)[0] - lowest_level(0.95 * N)[0]) / (0.1 * N)
assert abs(dE_dN / (2 * E0 / (3 * N)) - 1) < 0.01  # grid error allowed
# Variational wavefunction z exp(-beta z/2): approximate, hence 15 percent.
beta = (33 * m_normal * m0 * q**2 * N
        / (8 * hbar**2 * eps0 * eps_si))**(1 / 3)
E0_var = (hbar**2 * beta**2 / (8 * m_normal * m0)
          + 33 * q**2 * N / (16 * eps0 * eps_si * beta))
assert abs(E0_var / E0 - 1) < 0.15
dos = valleys * m_plane * m0 / (np.pi * hbar**2)
dN_dE = dos * (1 - np.exp(-N / (dos * const.k * T)))
t_level = eps0 * eps_ox * dE_dN / q**2
t_dos = eps0 * eps_ox / (q**2 * dN_dE)
t_measured = eot + t_level + t_dos
eps_uncorrected = infer_eps(t_measured, t_ox)
assert eps_uncorrected > 0

# Order-of-magnitude direct tunnelling, rough barriers and masses.
# leak_ratio uses the static ratio J/V. A small-signal capacitance measurement
# responds to dJ/dV, which is about four times larger here: roughly 30 percent
# of the capacitive admittance at 1 MHz.
bar_ox, bar_f, m_ox, m_film = 3.1, 1.5, 0.5, 0.2
height_ox = bar_ox - E0 / q - V_ox / 2
height_f = bar_f - E0 / q - V_ox - V_f / 2
assert height_ox > 0 and height_f > 0
exponent = 2 / hbar * (t_ox * np.sqrt(2 * m_ox * m0 * q * height_ox)
                       + t_f * np.sqrt(2 * m_film * m0 * q * height_f))
J = D * E0 / const.h * np.exp(-exponent)
leak_ratio = (J / V_total) / (2 * np.pi * 1e6 * C_total)

print(f"Film thickness: {t_f/nm:.2f} nm")
print(f"Oxide thickness: {t_ox/nm:.2f} nm; permittivity {eps_ox:.1f}")
print(f"Total EOT: {eot/nm:.2f} nm")
print(f"Film share of EOT: {(eot-t_ox)/nm:.2f} nm")
print(f"Inferred film permittivity: {eps_f:.1f}")
print(f"EOT from Poisson grid: {eot_poisson/nm:.4f} nm")
print(f"EOT if film permittivity were +25: {eot_ordinary/nm:.3f} nm")
print(f"Stack capacitance: {C_total*100:.2f} uF/cm2")
print(f"Oxide voltage / insulator voltage: {t_ox/eot:.3f}")
print(f"Critical oxide thickness, uniform state: {t_crit/nm:.3f} nm")
print("-- Landau film, rough typical parameters --")
print(f"Remanent polarization: {P_rem*100:.0f} uC/cm2")
print(f"Coercive field: {E_coer/1e8:.1f} MV/cm")
print(f"Background permittivity: {eps_back:.0f}")
print(f"Landau coefficient a: {a:.3e} m/F")
print(f"Landau coefficient b: {b:.3e} m^5/(F C^2)")
print(f"Film permittivity from its own slope: {eps_landau:.2f}")
print(f"EOT of Landau stack: {eot_landau/nm:.4f} nm")
print(f"Permittivity recovered from stack: {eps_recovered:.2f}")
print(f"Critical oxide, Landau film: {t_crit_landau/nm:.3f} nm")
print(f"Best P at 1.1 x critical: {P_above*100:.2f} uC/cm2")
print(f"Best P at 0.9 x critical: {P_below*100:.2f} uC/cm2")
print("-- Interlayer sensitivity --")
print(f"Film permittivity if oxide is 0.75 nm: {eps_thin:.1f}")
print(f"Film permittivity if oxide is 0.85 nm: {eps_thick:.1f}")
print(f"Interlayer permittivity where sign turns: {k_sign:.2f}")
print(f"Interlayer permittivity for film of +25: {k_ordinary:.2f}")
print("-- Operating point --")
print(f"Electron density: {N/1e4:.1e} cm^-2")
print(f"Charge: {D*100:.3f} uC/cm2")
print(f"Oxide field: {E_ox/1e8:.2f} MV/cm")
print(f"Film field: {E_f/1e8:.3f} MV/cm")
print(f"Oxide voltage: {V_ox:.3f} V")
print(f"Film voltage: {V_f:.4f} V")
print(f"Total insulator voltage: {V_total:.3f} V")
print(f"Oxide field / rough 10 MV/cm breakdown: {E_ox/1e9:.2f}")
print(f"Landau permittivity at this charge: {eps_op:.1f}")
print("-- Silicon layer, one subband, 300 K --")
print(f"Lowest level above surface band edge: {E0/q:.3f} eV")
print(f"Mean electron depth: {z_mean/nm:.2f} nm")
print(f"Added thickness, level shift: {t_level/nm:.3f} nm of oxide")
print(f"Added thickness, density of states: {t_dos/nm:.3f} nm of oxide")
print(f"Uncorrected electrical thickness: {t_measured/nm:.3f} nm")
print(f"Film permittivity if uncorrected: {eps_uncorrected:+.1f}")
print("-- Tunnelling, order of magnitude --")
print(f"Barriers oxide, film: {bar_ox:.1f}, {bar_f:.1f} eV")
print(f"Masses oxide, film: {m_ox:.1f}, {m_film:.1f} electron masses")
print(f"Leakage current density: {J/1e4:.0e} A/cm2")
print(f"Static J/V (not dJ/dV) / capacitive admittance, 1 MHz: {leak_ratio:.0e}")
print("PASS")
```

Running it gives:

```
Film thickness: 2.00 nm
Oxide thickness: 0.80 nm; permittivity 3.9
Total EOT: 0.65 nm
Film share of EOT: -0.15 nm
Inferred film permittivity: -52.0
EOT from Poisson grid: 0.6500 nm
EOT if film permittivity were +25: 1.112 nm
Stack capacitance: 5.31 uF/cm2
Oxide voltage / insulator voltage: 1.231
Critical oxide thickness, uniform state: 0.150 nm
-- Landau film, rough typical parameters --
Remanent polarization: 15 uC/cm2
Coercive field: 1.0 MV/cm
Background permittivity: 20
Landau coefficient a: -1.732e+09 m/F
Landau coefficient b: 7.698e+10 m^5/(F C^2)
Film permittivity from its own slope: -45.21
EOT of Landau stack: 0.6275 nm
Permittivity recovered from stack: -45.21
Critical oxide, Landau film: 0.173 nm
Best P at 1.1 x critical: 0.00 uC/cm2
Best P at 0.9 x critical: 4.01 uC/cm2
-- Interlayer sensitivity --
Film permittivity if oxide is 0.75 nm: -78.0
Film permittivity if oxide is 0.85 nm: -39.0
Interlayer permittivity where sign turns: 4.80
Interlayer permittivity for film of +25: 9.23
-- Operating point --
Electron density: 1.0e+13 cm^-2
Charge: 1.602 uC/cm2
Oxide field: 4.64 MV/cm
Film field: -0.348 MV/cm
Oxide voltage: 0.371 V
Film voltage: -0.0696 V
Total insulator voltage: 0.302 V
Oxide field / rough 10 MV/cm breakdown: 0.46
Landau permittivity at this charge: -50.1
-- Silicon layer, one subband, 300 K --
Lowest level above surface band edge: 0.198 eV
Mean electron depth: 1.46 nm
Added thickness, level shift: 0.283 nm of oxide
Added thickness, density of states: 0.149 nm of oxide
Uncorrected electrical thickness: 1.082 nm
Film permittivity if uncorrected: +27.7
-- Tunnelling, order of magnitude --
Barriers oxide, film: 3.1, 1.5 eV
Masses oxide, film: 0.5, 0.2 electron masses
Leakage current density: 7e-01 A/cm2
Static J/V (not dJ/dV) / capacitive admittance, 1 MHz: 7e-02
PASS
```
